# Tin whisker growth speed from radial grain-boundary diffusion: a numerical check

```python
# Result under test: steady growth speed of a whisker fed by radial diffusion
# in a flat grain boundary,
#   v = 2 delta D Omega p0 / (kT a^2 ln(b/a)).
# a: root radius; b: radius where compressive stress p0 is maintained;
# delta: boundary width; D: boundary self-diffusion coefficient;
# Omega: atomic volume; p: compressive normal stress, zero at the root rim.
# Also tested: resistance inside a rigid root, surface energy, finite stress,
# distributed supply, a network of vertical boundaries, and the transient.
# Scaled solvers use a = 1, p0 = 1 and K = delta D Omega/kT = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigvalsh, expm
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import j0, y0, jn_zeros

# Rough typical values for a tin finish on copper, in SI units
temperature = 300.0
stress = 10e6
root_radius = 1e-6
outer_radius = 50e-6
gb_width = 0.5e-9
gb_diffusion = 1e-12
atomic_volume = 0.027e-27
film_thickness = 5e-6
grain_size = 2e-6
young_modulus = 50e9
poisson_ratio = 0.36
surface_energy = 0.6
lattice_diffusion = 1e-21
activation_ev = 0.45
thermal_energy = const.k * temperature
day = const.day


def growth_speed(a, b, p0):
    return (2 * gb_width * gb_diffusion * atomic_volume * p0
            / (thermal_energy * a**2 * np.log(b / a)))


def annulus(ratio, intervals=1000):
    """Finite-volume nodes, cell areas and conservation matrix."""
    r = np.geomspace(1.0, ratio, intervals + 1)
    faces = (r[1:] + r[:-1]) / 2
    g = 2 * np.pi * faces / np.diff(r)
    edges = np.concatenate(([1.0], faces, [ratio]))
    area = np.pi * np.diff(edges**2)
    diagonal = np.concatenate((g, [0])) + np.concatenate(([0], g))
    matrix = np.diag(diagonal) - np.diag(g, 1) - np.diag(g, -1)
    return r, area, matrix


def fixed_stress_flow(ratio):
    """Stress 0 at the rim and 1 outside; returns profile and inflow."""
    r, area, matrix = annulus(ratio)
    p = np.zeros(len(r))
    p[-1] = 1.0
    p[1:-1] = np.linalg.solve(matrix[1:-1, 1:-1], -matrix[1:-1, -1])
    return r, p, -(matrix @ p)[0]


def rigid_root(ratio, mean_load):
    """Root disc takes up atoms uniformly; mean root stress is given."""
    r = np.concatenate((np.linspace(0, 1, 401),
                        np.geomspace(1, ratio, 801)[1:]))
    n = len(r)
    faces = (r[1:] + r[:-1]) / 2
    g = 2 * np.pi * faces / np.diff(r)
    edges = np.minimum(np.concatenate(([0], faces, [ratio])), 1.0)
    root_area = np.pi * np.diff(edges**2)
    system = np.zeros((n + 1, n + 1))
    rhs = np.zeros(n + 1)
    for i in range(n - 1):
        system[i, i] -= g[i]
        system[i, i + 1] += g[i]
        if i > 0:
            system[i, i] -= g[i - 1]
            system[i, i - 1] += g[i - 1]
        system[i, n] = -root_area[i]
    system[n - 1, n - 1] = 1.0
    rhs[n - 1] = 1.0
    system[n, :n] = root_area / np.pi
    rhs[n] = mean_load
    solution = np.linalg.solve(system, rhs)
    return solution[0], solution[n]


# Mobility D/kT: hopping with detailed balance, drift against spreading
force = 0.05  # force times hop length over kT
sites = 201
back_rate = np.exp(-force)
hops = np.diag(np.ones(sites - 1), -1)
hops += back_rate * np.diag(np.ones(sites - 1), 1)
hops -= np.diag(hops.sum(axis=0))
probability = expm(100.0 * hops)[:, sites // 2]
position = np.arange(sites) - sites // 2
drift = probability @ position
variance = probability @ position**2 - drift**2
mobility_ratio = drift / (variance / 2) / force
assert abs(mobility_ratio - 1) < 1e-3  # expected error is force^2/12

# Profile, flow and growth speed
ratio = outer_radius / root_radius
log_ratio = np.log(ratio)
radii, profile, scaled_flow = fixed_stress_flow(ratio)
assert np.max(np.abs(profile - np.log(radii) / log_ratio)) < 1e-5
half_radius = np.interp(0.5, profile, radii) * root_radius
assert abs(half_radius / np.sqrt(root_radius * outer_radius) - 1) < 1e-4
atom_rate = gb_width * gb_diffusion / thermal_energy * stress * scaled_flow
numeric_speed = atom_rate * atomic_volume / (np.pi * root_radius**2)
speed = growth_speed(root_radius, outer_radius, stress)
assert abs(numeric_speed / speed - 1) < 1e-5

# Dependence on root radius at fixed outer radius
step = 0.01
flow_small = fixed_stress_flow(ratio / (1 - step))[2] / (1 - step)**2
flow_large = fixed_stress_flow(ratio / (1 + step))[2] / (1 + step)**2
numeric_exponent = (np.log(flow_large / flow_small)
                    / np.log((1 + step) / (1 - step)))
exponent = -2 + 1 / log_ratio
assert abs(numeric_exponent - exponent) < 1e-3

# Rigid root, without load and with the load from side-surface energy
centre_stress, root_speed = rigid_root(ratio, 0.0)
assert abs(root_speed * (log_ratio + 0.25) / 2 - 1) < 1e-4
assert abs(centre_stress + 0.25 / (log_ratio + 0.25)) < 1e-4
surface_pressure = 2 * surface_energy / root_radius
load = surface_pressure / stress
loaded_speed = rigid_root(ratio, load)[1]
assert abs(loaded_speed * (log_ratio + 0.25) / (2 * (1 - load)) - 1) < 1e-4
# Surface work per added volume, from the side area of a cylinder
length, growth = 20e-6, 1e-9
side_work = surface_energy * 2 * np.pi * root_radius * (
    (length + growth) - length)
added_volume = np.pi * root_radius**2 * growth
assert abs(side_work / added_volume / surface_pressure - 1) < 1e-6

# Finite stress: vacancy-carried flow with D proportional to exp(-p Omega/kT)
x = stress * atomic_volume / thermal_energy
finite_factor = (1 - np.exp(-x)) / x
for trial_x in (x, 1.0):
    trial_factor = (1 - np.exp(-trial_x)) / trial_x
    slope = trial_factor / log_ratio
    path = solve_ivp(lambda r, p: slope * np.exp(trial_x * p) / r,
                     (1, ratio), [0.0], rtol=1e-9, atol=1e-11)
    assert path.success and abs(path.y[0, -1] - 1) < 1e-6

# Uniform supply in the annulus, closed outer edge
r, area, matrix = annulus(ratio)
spread = np.zeros(len(r))
spread[1:] = np.linalg.solve(matrix[1:, 1:], area[1:])
spread_speed = (area[0] - (matrix @ spread)[0]) / np.pi
spread_log = ratio**2 / (ratio**2 - 1) * log_ratio - 0.5
assert abs(spread[-1] / (spread_speed * spread_log / 2) - 1) < 1e-4
spread_factor = log_ratio / spread_log

# Slowest transient with fixed stress at both edges
scale = np.sqrt(area[1:-1])
decay = eigvalsh(matrix[1:-1, 1:-1] / np.outer(scale, scale),
                 subset_by_index=[0, 0])[0]
wave_number = brentq(lambda k: j0(k) * y0(k * ratio) - j0(k * ratio) * y0(k),
                     jn_zeros(0, 1)[0] / ratio, np.pi / (ratio - 1))
assert abs(decay / wave_number**2 - 1) < 3e-4

# Square network of vertical boundaries; unit bond conductance.
# The circles are staircases on the grid, hence the 3 percent tolerance.
half = 102
side = 2 * half + 1
degree = np.full(side, 2.0)
degree[[0, -1]] = 1.0
chain = diags([-np.ones(side - 1), degree, -np.ones(side - 1)], [-1, 0, 1])
network = (kron(chain, identity(side)) + kron(identity(side), chain)).tocsr()
axis = np.arange(side) - half
distance = np.hypot(axis[:, None], axis[None, :]).ravel()
is_root = distance <= 25
is_outer = distance >= 100
is_free = ~(is_root | is_outer)
network_stress = is_outer.astype(float)
network_rhs = -(network @ network_stress)[is_free]
network_stress[is_free] = spsolve(network[is_free][:, is_free].tocsc(),
                                  network_rhs)
network_flow = -(network @ network_stress)[is_root].sum()
network_ratio = network_flow / (2 * np.pi / np.log(4))
assert abs(network_ratio - 1) < 0.03

# Sizes of neglected effects for the example
conductance = gb_width * gb_diffusion * atomic_volume / thermal_energy
compliance = 2 * (1 - poisson_ratio) / young_modulus
transient = (compliance * film_thickness * root_radius**2
             / (conductance * wave_number**2))
stored_length = (compliance * stress * film_thickness
                 * (outer_radius**2 - root_radius**2) / root_radius**2)
supply_rate = speed * root_radius**2 / (outer_radius**2 - root_radius**2)
lattice_ratio = (lattice_diffusion * film_thickness
                 / (gb_diffusion * gb_width))
warm = temperature + 10
warm_factor = temperature / warm * np.exp(
    activation_ev * const.e / const.k * (1 / temperature - 1 / warm))
rigid_factor = log_ratio / (log_ratio + 0.25)

print("INPUTS (rough typical values)")
print(f"temperature: {temperature:.0f} K")
print(f"compressive stress p0: {stress/1e6:.1f} MPa")
print(f"root radius a: {root_radius*1e6:.1f} um")
print(f"outer radius b: {outer_radius*1e6:.1f} um")
print(f"boundary width: {gb_width*1e9:.2f} nm")
print(f"boundary diffusion D: {gb_diffusion*1e4:.1e} cm2/s")
print(f"atomic volume: {atomic_volume*1e27:.3f} nm3")
print(f"film thickness: {film_thickness*1e6:.1f} um")
print(f"grain size: {grain_size*1e6:.1f} um")
print(f"Young modulus: {young_modulus/1e9:.0f} GPa")
print(f"Poisson ratio: {poisson_ratio:.2f}")
print(f"surface energy: {surface_energy:.2f} J/m2")
print(f"lattice diffusion: {lattice_diffusion*1e4:.1e} cm2/s")
print(f"boundary activation energy: {activation_ev:.2f} eV")
print("RESULTS")
print(f"thermal energy kT: {thermal_energy/const.e:.5f} eV")
print(f"stress work p0 Omega: {stress*atomic_volume/const.e:.6f} eV")
print(f"p0 Omega/kT: {x:.4f}")
print(f"ln(b/a): {log_ratio:.4f}")
print(f"growth speed: {speed*1e9:.5f} nm/s = {speed*day*1e6:.3f} um/day")
print(f"numerical growth speed: {numeric_speed*1e9:.5f} nm/s")
print(f"atoms arriving: {atom_rate:.3e} per s")
print(f"radius at half stress: {half_radius*1e6:.2f} um")
print(f"local exponent of a: {exponent:.3f}")
for a in (0.5e-6, 1e-6, 2e-6, 4e-6):
    value = growth_speed(a, outer_radius, stress) * day * 1e6
    print(f"speed for a = {a*1e6:.1f} um: {value:.3f} um/day")
double_b = growth_speed(root_radius, 2 * outer_radius, stress) / speed
print(f"speed factor, b doubled: {double_b:.3f}")
print("CHECKS AND NEGLECTED EFFECTS")
print(f"hopping mobility / (D/kT): {mobility_ratio:.5f}")
print(f"speed factor, rigid root: {rigid_factor:.3f}")
print(f"rigid-root centre stress: {centre_stress*stress/1e6:.3f} MPa")
print(f"surface pressure 2 gamma/a: {surface_pressure/1e6:.2f} MPa")
print(f"speed factor, surface energy alone: {1-load:.3f}")
print(f"smallest growing radius: {2*surface_energy/stress*1e6:.3f} um")
print(f"speed factor, finite stress: {finite_factor:.3f}")
print(f"speed factor, uniform supply: {spread_factor:.3f}")
print(f"network flow / continuum flow: {network_ratio:.4f}")
print(f"width factor h/d, vertical network: {film_thickness/grain_size:.2f}")
print(f"lattice / boundary conductance: {lattice_ratio:.1e}")
print(f"speed factor, 10 K warmer: {warm_factor:.3f}")
print(f"slowest transient time, fixed edge stresses: {transient/3600:.2f} h")
print(f"length from stored strain: {stored_length*1e6:.2f} um")
print(f"time scale, stored length / steady speed: {stored_length/speed/day:.2f} days")
print(f"needed supply per film area: {supply_rate*const.year*1e6:.3f} um/year")
print("checks complete")
```

Output:

```
INPUTS (rough typical values)
temperature: 300 K
compressive stress p0: 10.0 MPa
root radius a: 1.0 um
outer radius b: 50.0 um
boundary width: 0.50 nm
boundary diffusion D: 1.0e-08 cm2/s
atomic volume: 0.027 nm3
film thickness: 5.0 um
grain size: 2.0 um
Young modulus: 50 GPa
Poisson ratio: 0.36
surface energy: 0.60 J/m2
lattice diffusion: 1.0e-17 cm2/s
boundary activation energy: 0.45 eV
RESULTS
thermal energy kT: 0.02585 eV
stress work p0 Omega: 0.001685 eV
p0 Omega/kT: 0.0652
ln(b/a): 3.9120
growth speed: 0.01666 nm/s = 1.440 um/day
numerical growth speed: 0.01666 nm/s
atoms arriving: 1.939e+06 per s
radius at half stress: 7.07 um
local exponent of a: -1.744
speed for a = 0.5 um: 4.892 um/day
speed for a = 1.0 um: 1.440 um/day
speed for a = 2.0 um: 0.437 um/day
speed for a = 4.0 um: 0.139 um/day
speed factor, b doubled: 0.849
CHECKS AND NEGLECTED EFFECTS
hopping mobility / (D/kT): 0.99979
speed factor, rigid root: 0.940
rigid-root centre stress: -0.601 MPa
surface pressure 2 gamma/a: 1.20 MPa
speed factor, surface energy alone: 0.880
smallest growing radius: 0.120 um
speed factor, finite stress: 0.968
speed factor, uniform supply: 1.146
network flow / continuum flow: 0.9872
width factor h/d, vertical network: 2.50
lattice / boundary conductance: 1.0e-05
speed factor, 10 K warmer: 1.697
slowest transient time, fixed edge stresses: 3.28 h
length from stored strain: 3.20 um
time scale, stored length / steady speed: 2.22 days
needed supply per film area: 0.210 um/year
checks complete
```
